# Growth peak and cutoff from suboxide desorption

**Conventions.** I write $J_M$ for the flux of metal atoms that stick to the surface and $J_O$ for the effective flux of oxygen atoms, meaning the atoms available for oxidation. Both count atoms per area and time. The growth rate $r$ counts $\mathrm{M_2O_3}$ formula units per area and time. The cascade is

$$2\mathrm{M}+\mathrm{O}\to \mathrm{M_2O},\qquad \mathrm{M_2O}+2\,\mathrm{O}\to \mathrm{M_2O_3}.$$

**Premises.** The surface is in steady state. The first step goes to completion as long as oxygen suffices, and it takes its oxygen before the second step does. Suboxide that is not oxidised further desorbs, and so does unused oxygen. Neither step runs backwards, and metal does not attack the finished oxide.

## Problem 1. What the first step leaves over

*How much suboxide does the first step supply, how much oxygen remains, and up to which metal flux can the step be complete?*

**Solution.** Two metal atoms make one $\mathrm{M_2O}$ and use one oxygen atom. The suboxide supply $S$ and the remaining oxygen supply $X$ are therefore

$$S=\frac{J_M}{2},\qquad X=J_O-\frac{J_M}{2}.$$

Completion requires $X\ge 0$, that is $J_M\le 2J_O$. At equality the first step has taken all the oxygen. For $J_M>2J_O$ it still takes all of it, some metal stays unoxidised, and the second step gets nothing. Hence

$$r=0\quad\text{for}\quad J_M\ge 2J_O .$$

More metal thus has two effects: it raises $S$ and lowers $X$. The rest of these notes follows from that competition.

## Problem 2. A ceiling from atom counting

*Let $d$ be the desorbing flux of $\mathrm{M_2O}$ molecules and $e$ the flux of unused oxygen atoms. For $J_M\le 2J_O$, what is the largest $r$ that the atom balances allow?*

**Solution.** Each $\mathrm{M_2O_3}$ holds two metal and three oxygen atoms, and each desorbing $\mathrm{M_2O}$ holds two and one:

$$J_M=2r+2d,\qquad J_O=3r+d+e .$$

The metal balance gives $d=J_M/2-r$. I insert this in the oxygen balance:

$$J_O=2r+\frac{J_M}{2}+e .$$

Neither $d$ nor $e$ can be negative, so

$$r\le\frac{J_M}{2},\qquad r\le\frac{J_O}{2}-\frac{J_M}{4}.$$

The first bound is reached when no suboxide desorbs ($d=0$), the second when no oxygen is left unused ($e=0$). In the second case the balances fix both fluxes:

$$r=\frac{J_O}{2}-\frac{J_M}{4},\qquad d=\frac{3J_M}{4}-\frac{J_O}{2}.$$

Counting atoms gives a ceiling, the smaller of the two bounds. Whether growth reaches it depends on how the second step competes with desorption.

## Problem 3. When growth reaches the ceiling

*Let $s$ and $o$ be the areal densities of $\mathrm{M_2O}$ and of free oxygen, with residence times $\tau_s$ and $\tau_o$ before desorption. Let the second step be set by the capture of a first oxygen atom, with rate $kso$, and let a second atom follow without delay. Find $r$ for $0<J_M<2J_O$, and its limit for a fast second step.*

**Solution.** In steady state supply equals loss:

$$S=r+\frac{s}{\tau_s},\qquad X=2r+\frac{o}{\tau_o}.$$

I solve for $s$ and $o$, insert them in $r=kso$, and set $K=k\tau_s\tau_o$:

$$r=K\,(S-r)(X-2r).$$

This $K$ has the unit of an inverse flux. It grows when capture is faster or when either species stays longer.

To choose the root, I look at $f(r)=K(S-r)(X-2r)-r$. It is positive at $r=0$ and negative at $r=\min(S,X/2)$. As $f$ is a parabola that opens upwards, one root lies between these points and the other lies above them. Positive densities require $r<S$ and $r<X/2$, so the smaller root is the physical one. With $X+2S=J_O+J_M/2$ it reads

$$r=\frac14\left[A-\sqrt{A^2-4J_MJ_O+2J_M^2}\,\right],\qquad A=J_O+\frac{J_M}{2}+\frac1K .$$

For $K\to\infty$ at fixed fluxes the radicand becomes a perfect square:

$$\left(J_O+\frac{J_M}{2}\right)^2-4J_MJ_O+2J_M^2=\left(J_O-\frac{3J_M}{2}\right)^2 .$$

The root is the modulus of the bracket on the right. If $J_M<2J_O/3$, the bracket is positive and $r\to J_M/2$. If $J_M>2J_O/3$, it is negative and $r\to J_O/2-J_M/4$. Both cases are contained in

$$r\to\min\!\left(\frac{J_M}{2},\ \frac{J_O}{2}-\frac{J_M}{4}\right).$$

A fast second step therefore reaches the ceiling of Problem 2. Together with the zero rate from Problem 1, the law for all metal fluxes is

$$\boxed{\,r=\max\!\left[0,\ \min\!\left(\frac{J_M}{2},\ \frac{J_O}{2}-\frac{J_M}{4}\right)\right]}$$

## Problem 4. Peak, cutoff and lost metal

*At fixed $J_O$ and in the fast limit, where does $r$ peak and where does it stop? What share of the metal leaves as suboxide?*

**Solution.** The first branch rises with slope $1/2$ and the second falls with slope $-1/4$. The peak is at their crossing:

$$\frac{J_M}{2}=\frac{J_O}{2}-\frac{J_M}{4}\quad\Rightarrow\quad J_M^{\rm pk}=\frac{2J_O}{3},\qquad r^{\rm pk}=\frac{J_O}{3}.$$

At this point the atoms arrive in the ratio $2:3$ of the oxide, so $J_M^{\rm pk}$ is the stoichiometric metal flux. The falling branch reaches zero at

$$J_M^{\rm cut}=2J_O=3J_M^{\rm pk}.$$

The slope of the falling branch can be read off the cascade. One extra metal atom takes half an oxygen atom in the first step. The second step needs two oxygen atoms per formula unit, so it loses a quarter of a formula unit.

The share of metal that desorbs is $2d/J_M$. On the falling branch Problem 2 gives

$$\frac{2d}{J_M}=\frac32-\frac{J_O}{J_M},$$

which rises from 0 at the peak to 1 at the cutoff.

One more consequence matters for reading data. A metal flux $J<J_M^{\rm pk}$ and the flux $2J_O-2J$ give the same $r$, because

$$\frac{J_O}{2}-\frac{2J_O-2J}{4}=\frac{J}{2}.$$

The value of $r$ alone, below the peak value, therefore does not tell me which branch I am on. If the metal flux is known too, comparing $r$ with $J_M/2$ settles it: they are equal on the rising branch, and $r$ is smaller on the falling one.

## Problem 5. A second step of finite speed

*Keep $K$ finite. Where are the peak and the cutoff now?*

**Solution.** The cutoff stays. At $J_M=2J_O$ the oxygen supply $X$ vanishes, and with it $r$, whatever the value of $K$.

For the peak I differentiate $r=K(S-r)(X-2r)$ with respect to $J_M$ and set $dr/dJ_M=0$. What remains is the derivative of the product at fixed $r$:

$$\frac12\,(X-2r)-\frac12\,(S-r)=0 .$$

The two brackets are the desorbing fluxes $e$ and $d$. At the peak, then, as many oxygen atoms leave unused as suboxide molecules desorb. With $S$ and $X$ written out, the condition becomes

$$J_M^{\rm pk}=J_O-r^{\rm pk}.$$

Each bracket then equals $(J_O-3r^{\rm pk})/2$, and the rate equation turns into

$$r^{\rm pk}=\frac K4\left(J_O-3r^{\rm pk}\right)^2 .$$

I set $u=\sqrt{1+3KJ_O}$. The root with positive brackets is

$$r^{\rm pk}=\frac{J_O}{3}\,\frac{u-1}{u+1},\qquad J_M^{\rm pk}=\frac{2J_O}{3}\,\frac{u+2}{u+1}.$$

This stationary point is the maximum: $r$ is smooth and positive between $J_M=0$ and $J_M=2J_O$, vanishes at both ends, and has no other stationary point between them.

Since $(u+2)/(u+1)>1$, a finite speed moves the peak to the metal-rich side of stoichiometry, and it also lowers the peak. For three assumed values of $KJ_O$ in a model system:

| $KJ_O$ (assumed) | $J_M^{\rm pk}/J_O$ | $r^{\rm pk}/(J_O/3)$ |
|---|---|---|
| 10 | 0.768 | 0.695 |
| 100 | 0.703 | 0.891 |
| 1000 | 0.679 | 0.964 |

As $K\to\infty$, $u$ grows without bound and the columns tend to $2/3$ and 1, the values of Problem 4.

## Problem 6. Gallium oxide from gallium and ozone

*I model the growth of $\mathrm{Ga_2O_3}$ by the cascade $\mathrm{Ga}\to\mathrm{Ga_2O}\to\mathrm{Ga_2O_3}$ in the fast limit. The ozone flux is $\Phi=$ 3 × 10¹⁵ $\mathrm{cm^{-2}\,s^{-1}}$ in molecules. Two invented readings of the thickness growth rate $G$, taken at this ozone flux and the same substrate temperature, serve as data:*

| Reading | $J_{\rm Ga}$ ($\mathrm{cm^{-2}\,s^{-1}}$) | $G$ (nm/s) |
|---|---|---|
| 1 | 2 × 10¹⁴ | 0.052 |
| 2 | 7 × 10¹⁴ | 0.065 |

*(a) Find the effective atomic-oxygen flux. (b) Locate the peak and the cutoff. (c) How much gallium is lost at reading 2? (d) Which ozone flux puts the peak at $J_{\rm Ga}=$ 5 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$?*

**Solution.**

**(a) Effective oxygen flux.** The thickness rate is $G=\Omega r$, where $\Omega$ is the film volume per formula unit, the same for both readings. I first settle the branches.

- Two readings on the rising branch would have $G_2/G_1=J_2/J_1$. The data give 1.25 on the left and 3.50 on the right.
- Two readings on the falling branch would have $G_2<G_1$, and the data show the opposite.
- Reading 1 has the smaller gallium flux, so it cannot be on the falling branch while reading 2 is on the rising one.

This leaves reading 1 on the rising branch and reading 2 on the falling branch:

$$G_1=\Omega\,\frac{J_1}{2},\qquad G_2=\Omega\left(\frac{J_O}{2}-\frac{J_2}{4}\right).$$

Division removes $\Omega$, so I need no film density:

$$J_O=J_1\frac{G_2}{G_1}+\frac{J_2}{2}.$$

The result is $J_O=$ 6.00 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$. I define the yield $\eta=J_O/\Phi$ as the number of available oxygen atoms per arriving ozone molecule. Here $\eta=$ 0.200.

**(b) Peak and cutoff.** Problem 4 gives

- peak: $J_{\rm Ga}=2J_O/3=$ 4.00 × 10¹⁴ $\mathrm{cm^{-2}\,s^{-1}}$,
- cutoff: $J_{\rm Ga}=2J_O=$ 1.20 × 10¹⁵ $\mathrm{cm^{-2}\,s^{-1}}$.

Reading 1 lies below the peak, and reading 2 lies between the peak and the cutoff, as the branch assignment requires. On the rising branch $G$ is proportional to $J_{\rm Ga}$, so the peak growth rate is $G_1J_{\rm Ga}^{\rm pk}/J_1=$ 0.104 nm/s.

**(c) Lost gallium.** The share that desorbs as $\mathrm{Ga_2O}$ at reading 2 is

$$\frac32-\frac{J_O}{J_2},$$

which comes to 64.3 %. Lowering the gallium flux from reading 2 to the peak value therefore raises the growth rate and brings this loss to zero.

**(d) Ozone for a chosen peak.** I assume that $\eta$ keeps its value when the ozone flux changes. The peak condition $J_{\rm Ga}=2\eta\Phi/3$ then gives

$$\Phi=\frac{3J_{\rm Ga}}{2\eta},$$

or 3.75 × 10¹⁵ $\mathrm{cm^{-2}\,s^{-1}}$. At this gallium flux the original ozone flux yields 0.0910 nm/s on the falling branch, and the new one yields 0.130 nm/s at the peak. The cutoff moves along with the peak, to $J_{\rm Ga}=$ 1.50 × 10¹⁵ $\mathrm{cm^{-2}\,s^{-1}}$, again three times the stoichiometric gallium flux.